# Thermoelectric Efficiency, Maximum Cooling and the Half Share of Joule Heat: a numerical check

```python
# Thermoelectric couple with constant properties.
# Leg: Seebeck S, resistivity rho, thermal conductivity kap, length L, area A, current I.
# Local laws: field Ecal = rho J + S T', heat flux q = S T J - kap T', energy balance q' = Ecal J.
# Couple: S = Sp - Sn, R = sum rho L/A, K = sum kap A/L, z = S^2/(R K).
# Results under test:
#   Q(0) = S T0 I + K (T0 - TL) - f I^2 R with f = 1/2 (f = mean thermal-divider weight in general)
#   eta_max = (dT/Th)(M-1)/(M+Tc/Th), M = sqrt(1+z(Th+Tc)/2), at R_load = M R
#   dT_max = z Tc^2/2 at I = S Tc/R
# Independent road: shoot the local first-order laws and optimise numerically.
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar, minimize
from scipy.special import expit

def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)

def show(label, value, unit=""):
    print(f"{label} = {value:.6g} {unit}".rstrip())

# ---- Boltzmann check, units m = e = kB = 1, charge -1, tau = eps^(-1/2)
Tb, mub = 1.3, 0.65
xp, wp = np.polynomial.legendre.leggauss(400)
pmax = np.sqrt(120.0)
p = 0.5 * pmax * (xp + 1); wp = 0.5 * pmax * wp
cs, wc = np.polynomial.legendre.leggauss(8)
P, CS = np.meshgrid(p, cs, indexing="ij")
W = 2 * np.pi * np.outer(wp * p**2, wc)
PX = P * CS; PERP2 = P**2 - PX**2; EPS = P**2 / 2

def currents(E, dmu, dT, h=1e-4):
    f = lambda x, px: expit(-((px**2 + PERP2) / 2 - mub - dmu * x) / (Tb + dT * x))
    dfdx = (f(h, PX) - f(-h, PX)) / (2 * h)
    dfdp = (f(0, PX + h) - f(0, PX - h)) / (2 * h)
    df = -EPS**-0.5 * (PX * dfdx - E * dfdp)
    Jn, Je = np.sum(W * PX * df), np.sum(W * PX * EPS * df)
    return -Jn, Je - mub * Jn

def moment(n):
    g = lambda e: expit((e - mub) / Tb) * expit(-(e - mub) / Tb) / Tb
    return quad(lambda e: 4*np.pi/3 * (2*e)**1.5 * e**-0.5 * (e - mub)**n * g(e), 0, 60, limit=200)[0]

J_E, q_E = currents(1, 0, 0)
J_T, q_T = currents(0, 0, 1)
S_open, Pi_iso = -J_T / J_E, q_E / J_E
L0, L1, L2 = moment(0), moment(1), moment(2)
assert close(currents(0, 1, 0)[0], J_E, 1e-6)      # E and mu' enter only together
assert close(J_E, L0, 1e-6)
assert close(Pi_iso, S_open * Tb, 1e-6)            # Kelvin relation
assert close(S_open, -L1 / (Tb * L0), 1e-6)
Jm, qm = currents(0.3, -0.2, 0.4)
assert close(qm, S_open * Tb * Jm - (L2 - L1**2 / L0) / Tb * 0.4, 1e-6)

# ---- symbolic checks
x, J, r, k, Ls, T0s, TLs = sp.symbols("x J r k L T0 TL", positive=True)
Tf, Sf = sp.Function("T"), sp.Function("S")
qs = Sf(Tf(x)) * Tf(x) * J - k * Tf(x).diff(x)
Es = r * J + Sf(Tf(x)) * Tf(x).diff(x)
target = -k * Tf(x).diff(x, 2) - r * J**2 + Tf(x) * J * Sf(Tf(x)).diff(x)
assert sp.simplify(qs.diff(x) - Es * J - target) == 0
prof = sp.dsolve(sp.Eq(k * Tf(x).diff(x, 2), -r * J**2), Tf(x), ics={Tf(0): T0s, Tf(Ls): TLs}).rhs
assert sp.simplify(prof - (T0s - (T0s - TLs) * x / Ls + r * J**2 * x * (Ls - x) / (2 * k))) == 0
ms, Ms, Ss, Rs, Ths, Tcs = sp.symbols("m M S R Th Tc", positive=True)
Ks = Ss**2 * (Ths + Tcs) / (2 * Rs * (Ms**2 - 1))
Is = Ss * (Ths - Tcs) / (Rs * (1 + ms))
etas = Is**2 * ms * Rs / (Ss * Ths * Is + Ks * (Ths - Tcs) - Is**2 * Rs / 2)
assert sp.cancel(sp.together(etas.diff(ms).subs(ms, Ms))) == 0
assert sp.cancel(sp.together(etas.subs(ms, Ms) - (1 - Tcs/Ths) * (Ms - 1) / (Ms + Tcs/Ths))) == 0

# ---- point source on a finite-difference bar with both ends at zero
N, j0 = 200, 60
A2 = 2 * np.eye(N - 1) - np.eye(N - 1, k=1) - np.eye(N - 1, k=-1)
src = np.zeros(N - 1); src[j0 - 1] = 1.0
u = np.linalg.solve(A2, src)
assert close(u[0], 1 - j0 / N, 1e-10) and close(u[-1], j0 / N, 1e-10)

# ---- numerical leg solver, s = x/L
def make_leg(S, rho, kap, A, L):
    fn = lambda v: v if callable(v) else (lambda a: v)
    return dict(S=fn(S), rho=fn(rho), kap=fn(kap), A=fn(A), L=L)

def shoot(g, T0, Q0, I, end=1.0):
    def rhs(s, y):
        S, A = g["S"](y[0]), g["A"](s)
        dT = g["L"] * (S * y[0] * I - y[1]) / (g["kap"](s) * A)
        dV = g["rho"](s) * I * g["L"] / A + S * dT
        return [dT, dV * I, dV]
    return solve_ivp(rhs, (0, end), [T0, Q0, 0.0], method="DOP853", rtol=1e-12, atol=1e-13).y[:, -1]

def solve_leg(g, T0, TL, I):
    qa, qb = 0.0, 1.0
    ea = shoot(g, T0, qa, I)[0] - TL
    for _ in range(30):
        y = shoot(g, T0, qb, I)
        eb = y[0] - TL
        if abs(eb) < 1e-8:
            return qb, y[1], y[2]
        qa, qb, ea = qb, qb - eb * (qb - qa) / (eb - ea), eb
    raise RuntimeError("no convergence")

def device(legs, T0, TL, I):
    Q0 = QL = Pw = 0.0
    for g, sign in legs:
        a, b, V = solve_leg(g, T0, TL, sign * I)
        Q0 += a; QL += b; Pw -= sign * I * V
    return Q0, QL, Pw

def RK(g):
    R = g["L"] * quad(lambda s: g["rho"](s) / g["A"](s), 0, 1)[0]
    return R, 1 / (g["L"] * quad(lambda s: 1 / (g["kap"](s) * g["A"](s)), 0, 1)[0])

def share(g, T0, TL, I):
    R, K = RK(g)
    return (g["S"](T0) * T0 * I + K * (T0 - TL) - solve_leg(g, T0, TL, I)[0]) / (I**2 * R)

def share_formula(g):
    R, K = RK(g)
    w = lambda s: K * g["L"] * quad(lambda t: 1 / (g["kap"](t) * g["A"](t)), s, 1)[0]
    return g["L"] * quad(lambda s: w(s) * g["rho"](s) / g["A"](s), 0, 1)[0] / R

def coldest(legs, Th):
    Tc_of = lambda I: brentq(lambda T: device(legs, T, Th, I)[0], 100, 400, xtol=1e-10)
    o = minimize_scalar(Tc_of, bounds=(2, 20), method="bounded", options=dict(xatol=1e-7))
    return o.x, o.fun

def eta_max(z, Th, Tc):
    M = np.sqrt(1 + z * (Th + Tc) / 2)
    return (1 - Tc / Th) * (M - 1) / (M + Tc / Th)

Sl, rho, kap, A, L = 200e-6, 1e-5, 1.5, 4e-6, 2e-3
pleg, nleg = make_leg(Sl, rho, kap, A, L), make_leg(-Sl, rho, kap, A, L)
couple = [(pleg, 1), (nleg, -1)]
S, R, K = 2 * Sl, 2 * rho * L / A, 2 * kap * A / L
z = S**2 / (R * K)

# ---- Joule share
for T0, TL, I in [(500, 300, 3.0), (230, 300, 9.0), (400, 400, -5.0)]:
    assert abs(share(pleg, T0, TL, I) - 0.5) < 1e-7
taper = make_leg(Sl, rho, kap, lambda s: A * (0.5 + 2 * s), L)
matched = make_leg(Sl, lambda s: rho / (0.5 + s), lambda s: kap * (0.5 + s), A, L)
grho = make_leg(Sl, lambda s: rho * (0.5 + s), kap, A, L)
gkap = make_leg(Sl, rho, lambda s: kap * (0.5 + s), A, L)
f_u, f_t, f_m, f_r, f_k = (share(g, 500, 300, 5.0) for g in (pleg, taper, matched, grho, gkap))
assert abs(f_t - 0.5) < 1e-7 and abs(f_m - 0.5) < 1e-7
assert abs(f_r - share_formula(grho)) < 1e-7 and abs(f_r - 0.5) > 0.05
assert abs(f_k - share_formula(gkap)) < 1e-7 and abs(f_k - 0.5) > 0.05

# ---- Thomson heat for S(T) linear in T
b, It = 2e-7, 3.0
ST = lambda T: Sl + b * (T - 400)
qa, qb, _ = solve_leg(make_leg(ST, rho, kap, A, L), 500, 300, It)
H_thomson = qb - qa - (ST(300) * 300 - ST(500) * 500) * It - It**2 * R / 2
assert close(H_thomson, It * b * (500**2 - 300**2) / 2, 1e-6)

# ---- generator; optimum positions are only sqrt(noise) sharp, hence 1e-4
Th, Tc = 500.0, 300.0
dT = Th - Tc
def eta_num(legs, I):
    Q0, QL, Pw = device(legs, Th, Tc, I)
    return Pw / Q0
og = minimize_scalar(lambda I: -eta_num(couple, I), bounds=(0.1, 7.9), method="bounded", options=dict(xatol=1e-8))
M = np.sqrt(1 + z * (Th + Tc) / 2)
Ig = S * dT / (R * (1 + M))
Qh, Qc, Pw = device(couple, Th, Tc, Ig)
assert close(-og.fun, eta_max(z, Th, Tc), 1e-8) and close(og.x, Ig, 1e-4)
assert close(device(couple, Th, Tc, og.x)[2] / (og.x**2 * R), M, 1e-4)
assert close(Qh - Qc, Pw, 1e-8) and close(Pw, Ig * (S * dT - Ig * R), 1e-8)
assert close(Qh, S * Th * Ig + K * dT - Ig**2 * R / 2, 1e-8)
assert close(Qc, S * Tc * Ig + K * dT + Ig**2 * R / 2, 1e-8)
assert Qh - S * Th * Ig > 0
bump = shoot(pleg, Th, solve_leg(pleg, Th, Tc, Ig)[0], Ig, 0.5)[0] - (Th + Tc) / 2
assert close(bump, rho * (Ig / A)**2 * L**2 / (8 * kap), 1e-6)
op = minimize_scalar(lambda I: -device(couple, Th, Tc, I)[2], bounds=(0.1, 7.9), method="bounded", options=dict(xatol=1e-8))
assert close(-op.fun / (op.x**2 * R), 1.0, 1e-4)
eta_P = eta_num(couple, S * dT / (2 * R))
assert eta_P < -og.fun < dT / Th

# ---- unequal couple: optimise current and area ratio together
Sn, rn, kn = -150e-6, 2e-5, 1.0
obj = lambda v: -eta_num([(pleg, 1), (make_leg(Sn, rn, kn, A * np.exp(v[1]), L), -1)], v[0])
ou = minimize(obj, [2.0, 0.2], method="Nelder-Mead", options=dict(xatol=1e-6, fatol=1e-11))
g_opt = np.sqrt(rn * kap / (rho * kn))
z_u = (Sl - Sn)**2 / (np.sqrt(rho * kap) + np.sqrt(rn * kn))**2
assert close(-ou.fun, eta_max(z_u, Th, Tc), 1e-7) and close(np.exp(ou.x[1]), g_opt, 1e-3)

# ---- cooler
Tr = 300.0
Ic_num, Tc_num = coldest(couple, Tr)
Tmin = (np.sqrt(1 + 2 * z * Tr) - 1) / z
Ic = S * Tmin / R
assert close(Tr - Tc_num, z * Tc_num**2 / 2, 1e-7) and close(Tc_num, Tmin, 1e-8)
assert close(Ic_num, Ic, 1e-4)
c0, cL, cP = device(couple, Tmin, Tr, Ic)
cond_hot, cond_cold = cL - S * Tr * Ic, S * Tmin * Ic - c0
assert abs(c0) < 1e-8 and abs(cond_hot) < 1e-8 and close(cond_cold, Ic**2 * R, 1e-7)
Tl = 280.0
oq = minimize_scalar(lambda I: -device(couple, Tl, Tr, I)[0], bounds=(1, 25), method="bounded", options=dict(xatol=1e-8))
Qmax = K * (z * Tl**2 / 2 - (Tr - Tl))
assert close(-oq.fun, Qmax, 1e-8) and close(oq.x, S * Tl / R, 1e-4)
_, Tg = coldest([(grho, 1)], Tr)
Rg, Kg = RK(grho)
assert close(Tr - Tg, Sl**2 / (Rg * Kg) * Tg**2 / (4 * share_formula(grho)), 1e-7)

show("band model mu/kBT", mub / Tb)
show("band model S (open circuit)", S_open, "kB/e")
show("band model Pi/T (isothermal)", Pi_iso / Tb, "kB/e")
show("band model S", S_open * C.k / C.e * 1e6, "uV/K")
show("leg S_p = -S_n", Sl * 1e6, "uV/K"); show("rho", rho, "ohm m"); show("kappa", kap, "W/(m K)")
show("L", L * 1e3, "mm"); show("A", A * 1e6, "mm^2")
show("couple S", S * 1e6, "uV/K"); show("R", R, "ohm"); show("K", K, "W/K"); show("z", z, "1/K")
print(f"point source at x/L = {j0/N:.2f}: share to x=0 {u[0]:.4f}, to x=L {u[-1]:.4f}")
show("f uniform leg", f_u); show("f taper A(0.5+2s)", f_t)
show("f kappa(0.5+s), rho/(0.5+s)", f_m)
show("f rho(0.5+s) only", f_r); show("f kappa(0.5+s) only", f_k)
print(f"Thomson heat, dS/dT = {b*1e6:.1f} uV/K^2, I = {It:.0f} A, 500-300 K: {H_thomson:.5g} W")
print(f"generator Th = {Th:.0f} K, Tc = {Tc:.0f} K")
show("z Tmean", z * (Th + Tc) / 2); show("M", M); show("Carnot", dT / Th)
show("open-circuit voltage", S * dT, "V"); show("R_load", M * R, "ohm"); show("I", Ig, "A")
show("Peltier hot S Th I", S * Th * Ig, "W"); show("Peltier cold S Tc I", S * Tc * Ig, "W")
show("K dT", K * dT, "W"); show("I^2 R/2", Ig**2 * R / 2, "W")
show("net conduction at hot end", Qh - S * Th * Ig, "W")
show("Q_h", Qh, "W"); show("Q_c", Qc, "W"); show("P", Pw, "W"); show("mid-leg bump", bump, "K")
show("eta_max formula", eta_max(z, Th, Tc)); show("eta_max numerical", -og.fun)
show("max power", -op.fun, "W"); show("eta at max power", eta_P)
print(f"unequal n leg: S = {Sn*1e6:.0f} uV/K, rho = {rn:.0e} ohm m, kappa = {kn:.1f} W/(m K)")
print(f"g formula = {g_opt:.4f}, g numerical = {np.exp(ou.x[1]):.4f}")
print(f"unequal couple z = {z_u:.6g} 1/K, eta_max = {-ou.fun:.6g}")
show("cooler Th", Tr, "K"); show("sqrt(1+2 z Th)", np.sqrt(1 + 2 * z * Tr))
print(f"Tc min = {Tmin:.3f} K = {Tmin - C.zero_Celsius:.2f} degC")
show("Tc min numerical", Tc_num, "K"); show("dT_max = z Tc^2/2", z * Tmin**2 / 2, "K")
show("I", Ic, "A"); show("Peltier S Tc I", S * Tmin * Ic, "W")
show("I^2 R/2", Ic**2 * R / 2, "W"); show("K dT", K * (Tr - Tmin), "W")
show("net conduction into cold junction", cond_cold, "W")
print(f"|net conduction at hot junction| = {abs(cond_hot):.6f} W")
show("electrical input", -cP, "W")
print(f"at Tc = {Tl:.0f} K: I = {S*Tl/R:.4g} A, z Tc^2/2 = {z*Tl**2/2:.5g} K, Qc_max = {Qmax:.5g} W")
print(f"graded rho leg, low rho at cold end: Tc = {Tg:.3f} K, dT_max = {Tr-Tg:.3f} K")
print("all good")
```

It prints:

```
band model mu/kBT = 0.5
band model S (open circuit) = -2.03926 kB/e
band model Pi/T (isothermal) = -2.03926 kB/e
band model S = -175.73 uV/K
leg S_p = -S_n = 200 uV/K
rho = 1e-05 ohm m
kappa = 1.5 W/(m K)
L = 2 mm
A = 4 mm^2
couple S = 400 uV/K
R = 0.01 ohm
K = 0.006 W/K
z = 0.00266667 1/K
point source at x/L = 0.30: share to x=0 0.7000, to x=L 0.3000
f uniform leg = 0.5
f taper A(0.5+2s) = 0.5
f kappa(0.5+s), rho/(0.5+s) = 0.5
f rho(0.5+s) only = 0.416667
f kappa(0.5+s) only = 0.410239
Thomson heat, dS/dT = 0.2 uV/K^2, I = 3 A, 500-300 K: 0.048 W
generator Th = 500 K, Tc = 300 K
z Tmean = 1.06667
M = 1.43759
Carnot = 0.4
open-circuit voltage = 0.08 V
R_load = 0.0143759 ohm
I = 3.28193 A
Peltier hot S Th I = 0.656386 W
Peltier cold S Tc I = 0.393832 W
K dT = 1.2 W
I^2 R/2 = 0.0538553 W
net conduction at hot end = 1.14614 W
Q_h = 1.80253 W
Q_c = 1.64769 W
P = 0.154844 W
mid-leg bump = 2.24397 K
eta_max formula = 0.0859035
eta_max numerical = 0.0859035
max power = 0.16 W
eta at max power = 0.0833333
unequal n leg: S = -150 uV/K, rho = 2e-05 ohm m, kappa = 1.0 W/(m K)
g formula = 1.7321, g numerical = 1.7321
unequal couple z = 0.00175902 1/K, eta_max = 0.0640814
cooler Th = 300 K
sqrt(1+2 z Th) = 1.61245
Tc min = 229.669 K = -43.48 degC
Tc min numerical = 229.669 K
dT_max = z Tc^2/2 = 70.3307 K
I = 9.18677 A
Peltier S Tc I = 0.843968 W
I^2 R/2 = 0.421984 W
K dT = 0.421984 W
net conduction into cold junction = 0.843968 W
|net conduction at hot junction| = 0.000000 W
electrical input = 1.10241 W
at Tc = 280 K: I = 11.2 A, z Tc^2/2 = 104.53 K, Qc_max = 0.5072 W
graded rho leg, low rho at cold end: Tc = 221.500 K, dT_max = 78.500 K
all good
```
